Why a 60° rotation inverts MoS2 but not graphene

**Question.** Seen from above, graphene and monolayer MoS2 are both honeycombs. Turn a graphene grain by 60° and the same crystal comes back. Turn a grain of MoS2 by 60° and it becomes an inverted domain, which can meet an unturned grain at a mirror twin boundary. Why do the two materials differ, and what exactly does the rotation permit?

**Answer.**

**The repeat pattern and its contents**

A crystal consists of a lattice, which is the set of translations that repeat it, and a basis, which is the group of atoms placed at each lattice point. Both materials have a triangular lattice, and a triangular lattice does return to itself after a 60° turn. The honeycomb, however, has two sites per lattice point, and the turn exchanges them. In graphene both sites hold carbon, so the exchange cannot be seen. In MoS2 one site holds Mo and the other holds a pair of S atoms, one above and one below the Mo plane. The exchange then changes which way the bonds point.

The bonds around one Mo atom show this directly. From above, its S neighbours lie in three directions, 120° apart, like the arms of a letter Y. A turn by 120° restores the Y, while a turn by 60° stands it on its head. A carbon atom in graphene also has three neighbours in a Y, but the atoms on the other site already have the inverted Y. Graphene contains both orientations in equal number, and the turn merely swaps them.

To make this precise, take flat, unstrained, ideal layers, with MoS2 in its usual 1H form, where the two S atoms of a pair lie directly above one another. Two grains count as the same crystal if some in-plane translation brings every atom of one onto an atom of the same element in the other. The translation must be allowed because changing the centre of a rotation from the origin to a point c only adds a shift:

c + R(r − c) = R r + (c − R c).

Whether two grains have the same orientation cannot depend on that choice.

**What the rotation does to the lattice**

Choose the lattice vectors

a1 = a (1, 0), a2 = a (1/2, √3/2),

where a is the lattice constant. The direction of a1 is called zigzag. A rotation by 60°, written R60, takes a1 to a2. It takes a2, which points at 60°, to a vector of the same length at 120°:

R60 a1 = a2
R60 a2 = a (−1/2, √3/2) = a2 − a1.

Both results are whole-number combinations of a1 and a2, so every lattice vector becomes a lattice vector. The inverse rotation has the same property, so none is missed. The lattice is unchanged in both materials.

**What the rotation does to the two sites**

Put the first site at the origin and the second at

τ = (a1 + a2)/3 = a (1/2, √3/6).

Its length is the bond length seen from above:

d = |τ| = a √(1/4 + 1/12) = a/√3.

Now rotate τ, using the two results for the lattice vectors:

R60 τ = (a2 + a2 − a1)/3 = (2a2 − a1)/3 = −τ + a2.

The last step can be checked by writing −τ + a2 = −a1/3 − a2/3 + a2. Since a2 is a lattice vector, it does not change which set of sites is meant. With ≡ for "equal up to a lattice vector",

R60 τ ≡ −τ.

The pair of sites {0, τ} has become {0, −τ}. Shift it by τ and it becomes {τ, 0}. These are the original positions, but the first site now stands where the second was, and the second where the first was.

For graphene this completes the proof: both sites hold carbon, so the shifted pair is the original crystal. Even the shift disappears if the rotation is made about the centre of a hexagon. Measured from there, the carbon sites are τ and −τ, and the rotation swaps them without any translation. About a carbon atom, a shift is left over, whose shortest length is d.

**Why no translation rescues MoS2**

Place Mo at 0 and the S pair at τ, with heights +h and −h. After the rotation Mo is still at 0, but the S pair is at −τ. Try to undo this with a translation t. Mo returns to Mo sites if

t ≡ 0.

The S pair returns to S sites if −τ + t ≡ τ, which means t ≡ 2τ. Because 3τ = a1 + a2 is a lattice vector, 2τ ≡ −τ, so the second condition is

t ≡ −τ.

The two conditions contradict each other, since τ is not a lattice vector. A translation can restore the Mo sites or the S sites, but not both.

The size of the failure can also be found. Let ‖v‖ be the distance from v to the nearest lattice vector. After a translation t, each Mo atom misses its nearest Mo site by ‖t‖. Each S atom misses the nearest S site at its own height by ‖−τ + t − τ‖ = ‖t + τ‖. The triangle inequality gives

‖t‖ + ‖t + τ‖ ≥ ‖τ‖ = d.

The larger of two numbers whose sum is at least d cannot be smaller than d/2. The choice t = −τ/2 makes both equal to d/2, so the smallest possible worst mismatch is

d/2 = a/(2√3).

This is a large fraction of a bond, and it is the same throughout the grain. The corresponding minimum for graphene is zero.

**Why the turned grain is called inverted**

Inversion sends each position r to −r. In the plane this is a rotation by 180°, which can be split up:

R180 = R60 R120.

Applying the site rule twice gives R120 τ ≡ R60(−τ) ≡ τ. Thus R120 leaves MoS2 unchanged, and turning it by 180° gives the same crystal as turning it by 60°. Inversion in three dimensions also reverses height, but this merely exchanges the two S atoms of each pair. The grain turned by 60° is therefore the spatially inverted crystal, up to a translation.

The stacking of the S atoms matters here. In the 1T form of MoS2, the upper S lies at τ and the lower S at −τ. Inversion then maps the crystal onto itself, whereas a 60° turn puts the upper S at −τ and the lower S at τ. The turned grain is therefore the original reflected in the Mo plane, whereas the inverted crystal is the original itself. The name "inverted domain" in the present sense belongs to the 1H form.

A simple number labels the two 1H orientations. Let φ be the direction of a Mo→S bond seen from above, and average over the bonds of one Mo atom:

T = average of sin 3φ.

The bonds at 30°, 150° and 270° give sin 90°, sin 450° and sin 810°, all equal to 1, so T = +1. After a 60° turn,

sin 3(φ + 60°) = sin(3φ + 180°) = −sin 3φ,

so T = −1. In graphene the two sites have T = +1 and T = −1, and their mean is zero before and after the turn.

Physical properties follow the same division. A rigid turn cannot change the energy or the band gap of an isolated grain. A property that is odd under inversion does change sign. Piezoelectricity is an example: inversion reverses the polarization but leaves the strain alone, so the coefficient connecting them must reverse. In ideal graphene the inverted crystal is the original one, so the coefficient would have to equal its own negative and is zero. For the in-plane coefficient, the one that reverses in MoS2, symmetry under the 60° turn is already enough: three such turns make a 180° turn, which reverses an in-plane polarization and leaves an in-plane strain alone. The turn does not forbid a polarization perpendicular to the layer. In graphene the mirror in the plane of the layer removes that one, and a 180° turn combined with this mirror is the inversion.

**Where the mirror comes from**

Reflect MoS2 in the zigzag line along a1, so that (x, y) becomes (x, −y). Then a1 stays and a2 becomes a1 − a2. The second site goes to

M τ = (a1 + a1 − a2)/3 = (2a1 − a2)/3 = −τ + a1 ≡ −τ.

This is the same result as for the 60° rotation. The mirror image of MoS2 in a zigzag line is the inverted domain.

A line along a bond, called an armchair line, behaves differently. Reflection in the line along τ, at 30°, exchanges a1 and a2 and leaves τ in place, so it is a symmetry of MoS2. With the threefold rotation, the mirror lines of MoS2 lie at 30°, 90° and 150° from a1. Graphene has these and also mirror lines in the zigzag directions, at 0°, 60° and 120°. They pass through the hexagon centres. Reflection in a zigzag line through a row of atoms restores graphene only after a further shift. The zigzag mirrors that MoS2 lacks are the mirror lines that relate its two orientations.

Two further facts make a twin boundary possible. First, between flat, unstrained grains a boundary of some kind is unavoidable: in a perfect unstrained crystal every Mo atom has the same T, so T cannot pass from +1 to −1 without a defect. Elastic deformation escapes this rule: a ribbon 3 nm wide and 300 nm long, held flat and bent in the plane through 60°, carries T from +1 to −1 with Mo–S bond changes of 0.2 to 0.3%, depending on its direction. A free ribbon of this shape would buckle out of the plane long before 60°. A zigzag ribbon of the same size twisted uniformly by 180° about its long axis also reverses T, with bond changes of about 0.7%. These grow roughly as the inverse of the length, to 2% for a ribbon 100 nm long. Second, the two grains have the same lattice vectors. Along a straight boundary in a lattice direction both repeat with the same period, and neither has to be stretched along it to fit. By contrast, a 30° turn would set a zigzag period a against an armchair period √3 a, whose ratio is irrational.

Graphene grains can also join badly. If two grains of equal orientation start from independent seeds, their lattices may be offset. The point farthest from all points of a triangular lattice is the centre of a triangle, at distance a/√3 = d. A slide of at most d therefore removes the offset, if the support allows it. No slide removes the boundary between opposite MoS2 domains.

**Building the boundary**

Consider a zigzag line that cuts through the middle of the bonds perpendicular to it. Put an S site at the origin, with a Mo site directly above it in the plane at (0, d). The line is y = d/2, and reflection sends y to d − y. The S site at the origin lands on the Mo site at (0, d), and the reverse also holds. Since the reflection preserves the lattice, this exchange happens everywhere.

If the lower half of graphene is reflected in this way, every image is a carbon atom on a carbon site, and the crystal continues without a seam. In MoS2 every image lands, seen from above, on a site of the wrong element. S faces S across the line, at a distance of only d, where there should be a Mo–S bond.

Another candidate puts the mirror through a row of S pairs at y = 0. In the perfect crystal an S atom at the origin has three Mo neighbours, at in-plane positions

(0, d), (a/2, −d/2), (−a/2, −d/2).

Keep the half with y ≤ 0 and reflect it. The neighbour at (0, d) is gone, but the lower two gain mirror images at (±a/2, +d/2). Each seam S now has four Mo neighbours instead of three. The Mo at (a/2, −d/2) keeps its six S neighbours: two pairs on the seam and one pair below. Seen from above, the seam is a chain of four-membered rings, Mo–S–Mo–S, each sharing an S corner with the next.

This seam is poor in sulfur. Divide each S atom equally among its Mo neighbours. A Mo atom inside a grain receives 6 × 1/3 = 2 S atoms, as the formula MoS2 requires. A seam Mo receives 4 × 1/4 + 2 × 1/3 = 5/3. The energy of such a boundary therefore depends on how readily sulfur is available during growth, as well as on the bonds.

The unrelaxed seam is also too tight: facing Mo atoms are only d apart, about 0.18 nm, which is shorter than the bond of the Mo2 molecule, about 0.19 nm. Let each grain move back by δ while the S row stays on the mirror. The Mo atoms facing each other are then separated by

D = 2(d/2 + δ) = d + 2δ,

and the Mo–S bonds at the seam have length

b(δ) = √[(a/2)² + (d/2 + δ)² + h²].

At δ = 0, a² = 3d² turns the first two terms into 3d²/4 + d²/4 = d², so b(0) = √(d² + h²), the normal bond. With the S height h held fixed, opening the seam separates the Mo atoms but stretches these bonds.

**Numbers for the two materials**

Take a = 0.246 nm for graphene, and a = 0.318 nm with h = 0.156 nm for MoS2. These are rough typical dimensions. For graphene d = 0.246/√3 = 0.142 nm, which is also the shift left over after a rotation about an atom. For MoS2,

d = 0.318/√3 = 0.1836 nm
b(0) = √(0.1836² + 0.156²) = 0.2409 nm.

If the turned MoS2 grain is placed with its Mo atoms on Mo sites, its S atoms miss by 0.1836 nm. If the S atoms are matched instead, the Mo atoms miss by the same distance. The best compromise leaves a worst mismatch of 0.1836/2 = 0.0918 nm.

For the seam through an S row, an opening δ = 0.04 nm per grain gives

D = 0.1836 + 0.08 = 0.2636 nm
b = √(0.159² + 0.1318² + 0.156²) = 0.2588 nm,

a stretch of 7.4% relative to the normal bond. Other openings give:

δ = 0: D = 0.1836 nm, stretch 0%
δ = 0.02 nm: D = 0.2236 nm, stretch 3.4%
δ = 0.06 nm: D = 0.3036 nm, stretch 11.9%

Inside a grain, neighbouring Mo atoms are 0.318 nm apart. Even the largest opening listed does not reach this, although it stretches the bonds by about 12%. A real seam must find a compromise, and its atoms can also move individually, including the S atoms in height. A rigid opening is available to a straight seam. A closed triangular domain cannot open on all three sides by a shift, because the three outward normals add to zero, so it must be strained: reaching D = 0.2636 nm on a triangle of side 10a would shrink it by about 10% in length if its surroundings stayed rigid. These distances describe rigid geometry. The relaxed structure and its energy require an electronic-structure calculation.

**When the angle is not quite 60°**

Suppose the misorientation differs from 60° by a small angle ε. Compared with the ideal twin, the grains are turned by +ε/2 and −ε/2. Two lattice vectors of length L that should coincide along the boundary then have ends separated by

2L sin(ε/2),

the base of an isosceles triangle with apex angle ε. The mismatch is nearly perpendicular to the boundary, where zigzag lattice rows are spaced by √3a/2 = 0.2754 nm. It reaches one row spacing when

L = (√3a/2)/(2 sin(ε/2)).

For ε = 0.5° this gives L = 31.6 nm. A boundary much shorter than this can be close to an ideal mirror. Counted from a point where the grains match, the mismatch is 0.044 nm at 5 nm and already 0.087 nm, about half of d, at 10 nm. If the match is placed at the middle of a boundary, the worst mismatch is half the value for its full length. A longer boundary must take up the mismatch by elastic strain or dislocations. A plain step of the seam from one S row to the next takes up nothing, because the mirror images in the two rows differ by the shift (0, √3 a) = 2a2 − a1, which is a lattice vector. A change of seam type does take up part of it, acting as an interfacial dislocation: the mirror images in an S row and in the adjacent Mo row differ by (0, d), which equals (a/2, −d/2) up to a lattice vector. Its perpendicular part is a third of a row spacing, reached after about 10.5 nm in rigid geometry. As ε goes to zero, L grows as 1/ε, and the ideal twin is recovered.

**Can heat undo the inversion?**

To invert a domain in place, the S atoms would have to move relative to Mo by d, from one set of sites to the other. Compare this with thermal vibration, treating the relative in-plane motion of Mo and an S pair as one harmonic oscillator with reduced mass

μ = m_Mo (2m_S)/(m_Mo + 2m_S) = 38.4 u.

In a harmonic oscillator half the mean energy is potential energy. For each direction,

μω²⟨u²⟩/2 = (ħω/2)(n + 1/2),

where n is the mean number of vibrational quanta. Using n + 1/2 = (1/2) coth(ħω/2kT) and adding two equal directions,

u_rms = √[(ħ/μω) coth(ħω/2kT)].

With a rough vibration quantum ħω = 48 meV, u_rms is 0.0056 nm at 300 K and 0.0091 nm at 1000 K, or 3.0% and 5.0% of d. Ordinary vibration therefore leaves the S atoms near their own sites, and the orientation of a domain remains well defined. The estimate keeps only one vibrational mode and so comes out low. The other modes add to the motion, and a single S atom moves more than the centre of its pair. The halfway point between the two sets of sites lies at d/2, about ten times the one-mode value at 1000 K. The two end points are equivalent only when all S atoms move together. A single S atom moved by d would come within d of other S atoms in its own layer. These figures give typical displacements. None of them is a calculation of the barrier or of how often a rare large excursion occurs. They do not exclude changes at edges, at vacancies or during growth.

**What this means for real films**

Atomic-resolution microscopy of grown MoS2 does show mirror twin boundaries, including ones with four-membered rings. The lattice dimensions used here are typical of the material. Real films can depart from the model through, among other things, relaxation at the seam, whose size the rigid geometry does not give, and small angular errors, which in the case above build up a mismatch of about half of d at 10 nm from a matched point and a full row spacing after about 30 nm. A substrate can favour one orientation and so reduce the number of such boundaries.

Symmetry explains why the twin is possible, but it does not select the boundary that forms. Keeping the other half of the crystal at the S row, for instance, would give each seam S two Mo neighbours instead of four. A boundary between 60° grains may also be curved, stepped or offset along its length. Which structure appears depends on energy, sulfur supply and growth history. Between unstrained grains the misorientation makes a boundary necessary. The shared lattice lets a straight boundary be free of misfit along any lattice direction, and the zigzag mirror lets it be a twin.
